# Intrinsic plasmon satellites in doped oxides: density law and first correction: a program that tests the result

```python
"""
Result under test: a suddenly created core hole in a degenerate electron gas
has a first-plasmon-satellite / no-loss intensity ratio
    b = e^2/(4 pi^2 eps0 eps_inf hbar v_F) = s/pi,   s = 1/(a* k_F),
so b ~ n^(-1/3) at fixed mass and eps_inf, as the leading law for small s.
n: carrier density, k_F, v_F: Fermi wavevector and velocity, a*: effective
Bohr radius, eps_inf: background dielectric constant, m*: mass in m_e.
Reduced units in the Lindhard part: k_F = 1, v_F = 1, hbar = 1.
Energies in eV and lengths in nm elsewhere.
"""
import numpy as np
from math import pi, sqrt, log, exp, factorial
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

COUL = const.e / (4 * pi * const.epsilon_0) * 1e9           # eV nm
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18      # eV nm^2


# ---------- Poisson weights from diagonalization of two coupled modes -------
levels = 16
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)
one = np.eye(levels)
couplings = (0.3, 0.4)


def mode(g):
    return lower.T @ lower + g * (lower + lower.T)


ham = np.kron(mode(couplings[0]), one) + np.kron(one, mode(couplings[1]))
energy, states = np.linalg.eigh(ham)
overlap = states[0]**2
mean_number = sum(g * g for g in couplings)
for k in range(3):
    weight = overlap[np.abs(energy + mean_number - k) < 0.1].sum()
    poisson = exp(-mean_number) * mean_number**k / factorial(k)
    assert abs(weight - poisson) < 1e-6

# ---------- plasmon pole strength from a weakly damped loss function --------


def loss_density(w, damping=1e-3):
    eps = 1 - 1 / (w * (w + 1j * damping))
    return (-1 / eps).imag / (pi * w * w)


pole = quad(loss_density, 0.5, 1.5, points=[0.999, 1.0, 1.001], limit=400)[0]
assert abs(pole - 0.5) < 5e-3     # finite damping leaves small tails outside

# ---------- long-wave response: q-integral against the closed result --------


def f_long(y):                    # y = u - 1, u = phase velocity / v_F
    return 0.5 * (1 + y) * np.log1p(2 / y) - 1


def long_wave_ratio():
    x, w = np.polynomial.legendre.leggauss(80)
    total = 0.0
    for q, wq in zip(2 * (x + 1), 2 * w):          # q in units of q_TF
        y = exp(brentq(lambda t: f_long(exp(t)) - q * q, -60, log(1e5)))
        slope = 0.5 * np.log1p(2 / y) - (1 + y) / (y * (2 + y))
        total += wq * 2 * q / (-slope * (1 + y)**2)
    return total


long_ratio = long_wave_ratio()
assert abs(long_ratio - 1) < 1e-3

# ---------- full Lindhard response outside the pair continuum ---------------


def g_fun(y):
    return -y * (2 + y) * np.log1p(2 / y)


def g_slope(y):
    return 2 - 2 * (1 + y) * np.log1p(2 / y)


def lindhard(s, q, y):            # y = u - 1 - q/2, distance from the edge
    return 1 + 4 * s / (pi * q * q) * (0.5 + (g_fun(y + q) - g_fun(y)) / (4 * q))


def lindhard_sum(s, q, w):        # direct sum over occupied states
    def integrand(x):
        delta = q * q / 2 + q * x
        return (1 - x * x) * delta / (w * w - delta * delta)
    return 1 - 2 * s / (pi * q * q) * quad(integrand, -1, 1)[0]


for s_t, q_t, w_t in ((0.7, 0.4, 1.0), (0.3, 0.2, 0.35)):
    closed = lindhard(s_t, q_t, w_t / q_t - 1 - q_t / 2)
    assert abs(closed - lindhard_sum(s_t, q_t, w_t)) < 1e-7


def edge_q(s):
    def at_edge(q):
        return 1 + 4 * s / (pi * q * q) * (0.5 + g_fun(q) / (4 * q))
    return brentq(at_edge, 1e-3 * sqrt(s), 5)


def rpa_weight(s, nodes=24):
    x, w = np.polynomial.legendre.leggauss(nodes)
    qc = edge_q(s)
    wp = sqrt(4 * s / (3 * pi))
    total = 0.0
    for q, wq in zip(qc * (x + 1) / 2, qc * w / 2):
        top = log(3 * wp / q + 3)
        y = exp(brentq(lambda t: lindhard(s, q, exp(t)), -60, top))
        omega = q * (1 + q / 2 + y)
        slope = 4 * s / (pi * q**3) * (g_slope(y + q) - g_slope(y)) / (4 * q)
        total += wq / (omega**2 * slope)
    return 2 * s / pi * total


def log_slope(fun, x, h=0.05):
    return (log(fun(x * exp(h))) - log(fun(x * exp(-h)))) / (2 * h)


ratio_2 = rpa_weight(1e-2) / (1e-2 / pi)
ratio_3 = rpa_weight(1e-3) / (1e-3 / pi)
assert 0 < 1 - ratio_3 < 0.05 and (1 - ratio_3) < 0.6 * (1 - ratio_2)
dense_exponent = -log_slope(rpa_weight, 1e-3) / 3
assert abs(dense_exponent + 1 / 3) < 0.01

# ---------- worked example: rough parameters of Sn-doped In2O3 --------------
n_cm3, mass, eps_inf = 3e20, 0.30, 4.0
mass_edge, alpha = 0.20, 0.40     # band-edge mass, nonparabolicity in 1/eV


def k_fermi(n):
    return (3 * pi**2 * n * 1e-21)**(1 / 3)


def plasmon(n, m, eps):
    return sqrt(4 * pi * COUL * n * 1e-21 / eps * 2 * H2M / m)


def s_param(n, m, eps):
    return COUL * m / (eps * 2 * H2M * k_fermi(n))


kf = k_fermi(n_cm3)
ef = H2M * kf**2 / mass
hwp = plasmon(n_cm3, mass, eps_inf)
s_ex = s_param(n_cm3, mass, eps_inf)
b_law = s_ex / pi
b_rpa = rpa_weight(s_ex)
assert abs(b_rpa / rpa_weight(s_ex, 40) - 1) < 5e-3   # log cusp at the edge
hvf = 2 * H2M * kf / mass
qc_simple = hwp / hvf
assert abs(COUL * qc_simple / (pi * eps_inf * hwp) / b_law - 1) < 1e-10
exp_rpa = -log_slope(rpa_weight, s_ex) / 3
assert b_rpa < b_law and abs(exp_rpa) < 1 / 3

# ---------- nonparabolic band: velocity, optical mass, exponent -------------
c_edge = H2M / mass_edge


def band(k):
    return (sqrt(1 + 4 * alpha * c_edge * k * k) - 1) / (2 * alpha)


def mass_np(n):                   # hbar k_F / v_F from the band slope
    k = k_fermi(n)
    return 2 * H2M * k / ((band(k + 1e-4) - band(k - 1e-4)) / 2e-4)


def curvature(k):                 # average inverse mass over the Fermi sea
    root = sqrt(1 + 4 * alpha * c_edge * k * k)
    return k * k * (2 * c_edge / root**3 + 4 * c_edge / root)


m_np = mass_np(n_cm3)
inverse_mass = quad(curvature, 0, kf)[0] / kf**3 / (2 * H2M)
assert abs(inverse_mass * m_np - 1) < 1e-5
exp_np = log_slope(lambda n: s_param(n, mass_np(n), eps_inf), n_cm3, 0.01)
exp_np_formula = -1 / 3 / (1 + 4 * alpha * c_edge * kf**2)
assert abs(exp_np - exp_np_formula) < 1e-3


# Parabolic Lindhard formula with the mass hbar k_F / v_F inserted. This is not
# the RPA response of the nonparabolic band, which at the example density gives
# b = 0.198 and a density exponent of -0.106.
def b_full(n):
    return rpa_weight(s_param(n, mass_np(n), eps_inf))


exp_full = log_slope(b_full, n_cm3)

# ---------- comparison with a free-electron metal ---------------------------
n_metal = 1.8e23
s_metal = s_param(n_metal, 1.0, 1.0)
b_metal_rpa = rpa_weight(s_metal)
density_factor = (n_metal / n_cm3)**(1 / 3)
medium_factor = eps_inf / mass
assert abs(s_ex / s_metal - density_factor / medium_factor) < 1e-10
assert b_rpa < b_metal_rpa

# ---------- sizes of neglected effects --------------------------------------
temp, mobility, h_lo = 300.0, 40.0, 0.06      # K, cm2/Vs, eV
depth, kinetic = 2.0, 1000.0                  # nm, eV
kt = const.k * temp / const.e
damping = const.hbar / (mobility * 1e-4 * mass * const.m_e)
hws = hwp * sqrt(eps_inf / (eps_inf + 1))
c_surf = 2 * pi * COUL / (eps_inf + 1)
gain = quad(lambda q: c_surf / (2 * pi) * exp(-2 * q * depth), 0, np.inf)[0]
bulk_loss = COUL / (4 * eps_inf * depth)
image = COUL / (4 * eps_inf * depth) * (eps_inf - 1) / (eps_inf + 1)
assert abs(gain - bulk_loss - image) < 1e-8
db_surface = gain / hws - bulk_loss / hwp
hv = sqrt(4 * H2M * kinetic)
phase = hws * depth / hv
pref = c_surf / (2 * pi * hv)
electron_only = pref * quad(lambda t: 1 / (1 + t * t), 0, np.inf)[0]
assert abs(electron_only - c_surf / (4 * hv)) < 1e-8
db_electron = pref * quad(
    lambda t: (1 - 2 * exp(-t * phase)) / (1 + t * t), 0, np.inf)[0]

# ---------- printed numbers -------------------------------------------------
print("EXAMPLE (rough Sn-doped In2O3)")
print(f"carrier density n = {n_cm3:.1e} cm^-3")
print(f"mass m* = {mass:.2f} m_e, eps_inf = {eps_inf:.1f}")
print(f"Fermi wavevector = {kf:.3f} nm^-1")
print(f"Fermi energy (parabolic) = {ef:.3f} eV")
print(f"effective Bohr radius = {1/(s_ex*kf):.3f} nm")
print(f"s = 1/(a* k_F) = {s_ex:.3f}")
print(f"plasmon energy = {hwp:.3f} eV")
print(f"simple cutoff omega_p/v_F = {qc_simple:.3f} nm^-1")
print(f"Lindhard edge cutoff = {edge_q(s_ex)*kf:.3f} nm^-1")
print(f"b, leading law = {b_law:.3f}")
print(f"b, Lindhard = {b_rpa:.3f}")
print(f"Lindhard / leading law = {b_rpa/b_law:.3f}")
print(f"no-loss fraction exp(-b), Lindhard b, plasmons only = {exp(-b_rpa):.3f}")
print(f"first-satellite fraction b exp(-b), plasmons only = {b_rpa*exp(-b_rpa):.3f}")
print("CHECKS OF THE LAW")
print(f"long-wave q-integral / closed result = {long_ratio:.5f}")
print(f"Lindhard / law at s=0.01: {ratio_2:.4f}")
print(f"Lindhard / law at s=0.001: {ratio_3:.4f}")
print(f"density exponent at s=0.001: {dense_exponent:.4f}")
print("LOCAL DENSITY EXPONENTS AT THE EXAMPLE")
print(f"Lindhard, fixed mass: {exp_rpa:.3f}")
print(f"leading law, nonparabolic band: {exp_np:.3f}")
print(f"parabolic Lindhard formula with nonparabolic mass: {exp_full:.3f}")
print(f"band-edge mass = {mass_edge:.2f} m_e, alpha = {alpha:.2f} /eV")
print(f"nonparabolic mass at Fermi level = {m_np:.3f} m_e")
print("TABLE n/cm^-3: fixed mass E_p/eV, b law, b Lindhard |")
print("  nonparabolic mass E_p/eV, b from parabolic Lindhard formula")
for n in (1e20, 3e20, 1e21):
    s_n = s_param(n, mass, eps_inf)
    print(f"{n:.0e}: {plasmon(n, mass, eps_inf):.3f}, {s_n/pi:.3f}, "
          f"{rpa_weight(s_n):.3f} | {plasmon(n, mass_np(n), eps_inf):.3f}, "
          f"{b_full(n):.3f}")
print("METAL COMPARISON (free electrons, rough Al density)")
print(f"density = {n_metal:.1e} cm^-3")
print(f"plasmon energy = {plasmon(n_metal, 1.0, 1.0):.1f} eV")
print(f"b law = {s_metal/pi:.3f}, b Lindhard = {b_metal_rpa:.3f}")
print(f"oxide gain from low density = {density_factor:.2f}")
print(f"oxide reduction eps_inf/m* = {medium_factor:.2f}")
print("NEGLECTED EFFECTS")
print(f"T = {temp:.0f} K: kT/E_F = {kt/ef:.3f}")
print(f"thermal plasmon number = {1/(exp(hwp/kt)-1):.1e}")
print(f"mobility {mobility:.0f} cm2/Vs: hbar/tau = {damping:.3f} eV")
print(f"LO phonon {h_lo:.2f} eV: (E_LO/E_p)^2 = {(h_lo/hwp)**2:.3f}")
print(f"emission depth = {depth:.1f} nm, electron energy = {kinetic:.0f} eV")
print(f"surface plasmon energy = {hws:.3f} eV")
print(f"surface-mode relaxation gain = {gain:.4f} eV")
print(f"bulk-mode relaxation loss = {bulk_loss:.4f} eV")
print(f"change of b from surface = {db_surface:+.3f}")
print(f"plasma phase during exit omega_p d/v = {hwp*depth/hv:.3f} rad")
print(f"surface plasmons by electron alone, path outside only = {electron_only:.3f}")
print(f"change of b from electron + interference, path outside only = {db_electron:+.3f}")
print("success")
```

Output:

```
EXAMPLE (rough Sn-doped In2O3)
carrier density n = 3.0e+20 cm^-3
mass m* = 0.30 m_e, eps_inf = 4.0
Fermi wavevector = 2.071 nm^-1
Fermi energy (parabolic) = 0.545 eV
effective Bohr radius = 0.706 nm
s = 1/(a* k_F) = 0.684
plasmon energy = 0.587 eV
simple cutoff omega_p/v_F = 1.116 nm^-1
Lindhard edge cutoff = 1.287 nm^-1
b, leading law = 0.218
b, Lindhard = 0.172
Lindhard / leading law = 0.790
no-loss fraction exp(-b), Lindhard b, plasmons only = 0.842
first-satellite fraction b exp(-b), plasmons only = 0.145
CHECKS OF THE LAW
long-wave q-integral / closed result = 1.00000
Lindhard / law at s=0.01: 0.9505
Lindhard / law at s=0.001: 0.9804
density exponent at s=0.001: -0.3306
LOCAL DENSITY EXPONENTS AT THE EXAMPLE
Lindhard, fixed mass: -0.308
leading law, nonparabolic band: -0.144
parabolic Lindhard formula with nonparabolic mass: -0.133
band-edge mass = 0.20 m_e, alpha = 0.40 /eV
nonparabolic mass at Fermi level = 0.304 m_e
TABLE n/cm^-3: fixed mass E_p/eV, b law, b Lindhard |
  nonparabolic mass E_p/eV, b from parabolic Lindhard formula
1e+20: 0.339, 0.314, 0.241 | 0.368, 0.208
3e+20: 0.587, 0.218, 0.172 | 0.583, 0.174
1e+21: 1.072, 0.146, 0.119 | 0.933, 0.153
METAL COMPARISON (free electrons, rough Al density)
density = 1.8e+23 cm^-3
plasmon energy = 15.8 eV
b law = 0.344, b Lindhard = 0.262
oxide gain from low density = 8.43
oxide reduction eps_inf/m* = 13.33
NEGLECTED EFFECTS
T = 300 K: kT/E_F = 0.047
thermal plasmon number = 1.4e-10
mobility 40 cm2/Vs: hbar/tau = 0.096 eV
LO phonon 0.06 eV: (E_LO/E_p)^2 = 0.010
emission depth = 2.0 nm, electron energy = 1000 eV
surface plasmon energy = 0.525 eV
surface-mode relaxation gain = 0.0720 eV
bulk-mode relaxation loss = 0.0450 eV
change of b from surface = +0.060
plasma phase during exit omega_p d/v = 0.095 rad
surface plasmons by electron alone, path outside only = 0.037
change of b from electron + interference, path outside only = -0.025
success
```
